Minimum wordline swing when the body factor moves with the threshold

The wordline of a DRAM cell must rise high enough to write a full high level and fall low enough to hold it. Both limits contain the nominal threshold VT0 of the access transistor, and VT0 drops out of their difference. A lower threshold with a negative off level shifts the wordline window without changing its width if the body factor n and the subthreshold swing S are assumed to stay the same when VT0 is changed. Without that assumption the minimum swing gains a term that is, to first order, proportional to the threshold change. The size and sign of this term depend on the means by which the threshold is moved.

1. Conventions and premises

An n-channel access transistor connects a bitline to a storage capacitor Cs. Voltages are measured from the low bitline level, and the high bitline level is VB. The gate voltage VG equals VPP when the wordline is on and VNN when it is off. VNN carries its sign, so a grounded off level is VNN = 0 and a negative off level is VNN < 0. The p-type body is held at −Vsub, with Vsub ≥ 0. The thermal voltage is U = kT/q, where k is Boltzmann's constant, T the temperature and q the elementary charge.

The source is the channel terminal at the lower potential, Vs. The threshold VT is the gate-to-source voltage at which the drain current equals a criterion current IT. The nominal threshold VT0 is its value at Vs = 0 with the body bias applied. The wordline swing is VPP − VNN, and the subthreshold swing S is the gate voltage per decade of current.

Four premises are used.

P1. The threshold is linear in the source potential: VT = VT0 + (n − 1)Vs.

P2. Below threshold, with Vs = 0, the current is I = IT × 10^[(VG − VT0)/S], independent of the drain voltage.

P3. This current is the sole loss from the storage node, and all cells of an array have the same parameters.

P4. Designs that are compared share the same VB, IT, Cs and T. Unless a change is stated, they also share the write overdrive Vov, the retention time tret and the allowed voltage loss dVr.

The assumption under examination is a fifth statement.

A. Designs with different VT0 have the same n and the same S.

2. Where the assumption enters

At the end of writing a high level, the storage node is the source and has reached VB. The gate must then still exceed the threshold by Vov. With P1 this reads VPP − VB − [VT0 + (n − 1)VB] ≥ Vov, or

VPP ≥ VT0 + nVB + Vov.   (1)

For retention, take a stored high level with the bitline held at zero throughout tret. The bitline is now the source, and the gate is at VNN. By P2 the current is constant, so the node loses a voltage I tret/Cs. Requiring this loss to be at most dVr gives

VNN ≤ VT0 − S log10[IT tret/(Cs dVr)].   (2)

We take IT tret > Cs dVr, so that the logarithm is positive and the off level lies below threshold. Subtracting (2) from (1) gives the minimum wordline swing Vsw:

VPP − VNN ≥ Vsw = nVB + Vov + S log10[IT tret/(Cs dVr)].   (3)

Call a design tight if (1) and (2) both hold as equalities. The swing of a tight design equals Vsw.

Assumption A has not been used so far. Equations (1) and (2) describe two states of the same transistor, so VT0 cancels whatever values n and S have. The assumption enters when (3) is applied to two different transistors. Let Δ denote the value in a new design minus the value in a reference design. With P4,

ΔVsw = VB Δn + log10[IT tret/(Cs dVr)] ΔS.   (4)

Assumption A sets both terms on the right to zero. For tight designs it follows that ΔVPP = ΔVNN = ΔVT0, which is a rigid shift of the window. To drop A, we need Δn and ΔS as functions of ΔVT0.

3. Threshold and body factor from one charge balance

The model transistor has a long planar channel in a semiconductor with uniform acceptor density N, permittivity εs and intrinsic carrier density ni. Its gate oxide has thickness tox and permittivity εox, so the capacitance per area is Cox = εox/tox. The gate is an ideal conductor, and there are no oxide charges or interface states. We use Boltzmann statistics, fully ionized acceptors with N > ni, and the depletion approximation, which leaves mobile carriers out of the charge balance up to threshold.

The Fermi potential of the body is φF = U ln(N/ni). Let Φ be the work function of the gate minus that of the intrinsic semiconductor, divided by q. The flat-band voltage is then Φ − φF.

For a depletion layer of depth w, integrating Poisson's equation twice gives the band bending ψs = qNw²/(2εs). The depletion charge per area therefore has the magnitude qNw = √(2qεsNψs). This charge puts a voltage γ√ψs across the oxide, where

γ = √(2qεsN)/Cox.

The gate-to-body voltage is the sum of the flat-band voltage, the band bending and the oxide voltage:

VG + Vsub = Φ − φF + ψs + γ√ψs.   (5)

The model places the threshold at ψs = 2φF + Vsub + Vs and identifies this point with the current criterion, using the same IT for every design. Write ψ = 2φF + Vsub for the band bending at threshold with the source at zero. Solving (5) for VG − Vs gives

VT = Φ + φF + γ√(ψ + Vs).   (6)

We take P1 to be the tangent of (6) at Vs = 0. Its slope and intercept are given by

n = 1 + γ/(2√ψ),   (7)

VT0 = Φ + φF + γ√ψ = Φ + φF + 2ψ(n − 1).   (8)

In terms of the depletion depth at ψs = ψ, equation (7) reads n − 1 = εs/(wCox), the ratio of the depletion capacitance to the oxide capacitance. Equation (8) shows the conflict with assumption A. The depletion charge contributes 2ψ(n − 1) to the threshold, and at fixed ψ this contribution cannot change unless n changes.

The same balance fixes S. We take the subthreshold current to be proportional to the surface electron density at the source, which varies as exp(ψs/U). A decade of current thus needs a change of U ln 10 in ψs. By (5), the slope dVG/dψs at ψs = ψ equals n. Premise P2 keeps this slope throughout the subthreshold range, so

S = nU ln 10.   (9)

Define Λ = ln[IT tret/(Cs dVr)]. The retention term of (3) becomes nUΛ, and a tight design obeys

VPP = VT0 + nVB + Vov,
VNN = VT0 − nUΛ,
Vsw = n(VB + UΛ) + Vov.   (10)

The two terms of (4) have merged into one, ΔVsw = (VB + UΛ)Δn. In this model, assumption A is therefore equivalent to the statement that n stays fixed.

4. The first correction

Let one process or bias parameter be varied to move the threshold, and call this choice a route. Define the coupling coefficient

g = dn/dVT0,

taken along the route at the reference design. To first order in the threshold change, Δn = g ΔVT0. The correction to the swing is then

ΔVsw = κ ΔVT0, with κ = g(VB + UΛ).   (11)

The part gVB of κ comes from the body effect during writing. The part gUΛ comes from the change of the subthreshold swing during retention. Assumption A is the case g = 0.

The two edges of the window now move at different rates. From (10), to first order,

ΔVPP = (1 + gVB) ΔVT0,
ΔVNN = (1 − gUΛ) ΔVT0.   (12)

For positive g, a lower threshold relaxes the write condition twice, through VT0 and through n. It also makes the turn-off steeper, so the off level has to fall by less than the threshold does.

To use the off level as the design variable, eliminate ΔVT0 between (11) and (12). For gUΛ < 1,

ΔVsw = η ΔVNN and ΔVPP = (1 + η) ΔVNN,
with η = g(VB + UΛ)/(1 − gUΛ).   (13)

A negative off level, with the threshold readjusted to keep the design tight, shrinks the window if g is positive and widens it if g is negative.

The correction also acts when the off level stays grounded. A tight design then has VT0 = nUΛ, so a stricter retention requirement, which is a larger Λ, calls for a higher threshold. To first order,

ΔVT0 = nU ΔΛ + UΛ g ΔVT0,

which gives ΔVT0 = nU ΔΛ/(1 − gUΛ). Insert this in the first line of (12) and use the identity 1 + η = (1 + gVB)/(1 − gUΛ). With (9), the result at VNN = 0 is

ΔVPP = ΔVsw = (1 + η) S ΔΛ/ln 10.   (14)

Under assumption A, each further decade of retention time costs S in wordline swing. With the correction, the first-order cost is (1 + η)S.

5. The coupling coefficient for four routes

Gate work function. The quantity Φ appears in the threshold (8) and is absent from the body factor (7). Along this route g = 0, and assumption A holds for shifts of any size within the model.

Oxide thickness. Here γ is proportional to tox, while φF and ψ stay fixed. Equation (8) is then a straight line in n, and

g = 1/(2ψ).   (15)

Because g is constant along this route, (11) and (13) have no terms of higher order.

Body bias. Here γ and φF stay fixed, and dψ = dVsub. Differentiating (8) and (7) gives dVT0/dVsub = n − 1 and dn/dVsub = −(n − 1)/(2ψ). Their ratio is

g = −1/(2ψ).   (16)

The sign is opposite to that of (15). A weaker body bias lowers the threshold, but it also thins the depletion layer, which raises the depletion capacitance and hence n.

Channel doping. Both γ and φF depend on N. With x = ln(N/ni), the derivatives are dγ/dx = γ/2, dφF/dx = U and dψ/dx = 2U. Applying them to (7) and (8) gives

dn/dx = (n − 1)(1/2 − U/ψ),
dVT0/dx = U + (n − 1)(ψ + 2U).   (17)

Dividing the first line by the second gives

g = [1/(2ψ)] × (1 − 2U/ψ)/[1 + 2U/ψ + U/((n − 1)ψ)].   (18)

For ψ > 2U the last factor lies between 0 and 1. The doping route then has the same sign as the oxide route and a smaller coefficient. The reduction comes from the terms in U, which describe the movement of the Fermi level with doping.

The routes give different values of g at the same reference design. Once A is dropped, the threshold change by itself therefore does not determine the change in swing: the route must be specified as well.

6. Size in a 2.5 V planar array with grounded off level

The operating conditions are VB = 2.5 V, VNN = 0, Vsub = 1 V and T = 360 K. The cell must lose no more than dVr = 0.1 V in tret = 1 s.

All device parameters are assumed values of a model system, and the results belong to that model. For the cell we assume Cs = 30 fF, IT = 100 nA and Vov = 0.3 V. For the gate stack we assume tox = 8 nm, an oxide of relative permittivity 4, and Φ = −0.5 V. For the semiconductor we assume a relative permittivity of 12 and ni = 5 × 10¹¹ cm⁻³ at the operating temperature.

The allowed leakage is Cs dVr/tret = 3 fA, which lies 7.52 decades below IT. Hence Λ = 17.3, and with U = 31.0 mV the product UΛ is 0.537 V.

The reference design is found by choosing N so that VT0 = nUΛ, with n and VT0 from (7) and (8). Here ψ exceeds Vsub, which exceeds both 2U and UΛ/2. By (17) and (18), the threshold then rises with N, g is positive, and gUΛ < 1. By (12), both edges of the window rise with N. The solution is therefore unique, and it gives the lowest VPP of any doping that meets retention with a grounded off level.

Solving numerically gives N = 1.82 × 10¹⁷ cm⁻³. The reference design has

φF = 0.397 V, ψ = 1.79 V, n = 1.210,
S = 86.4 mV per decade, VT0 = 0.650 V.

The three terms of (3) are nVB = 3.02 V, Vov = 0.3 V and a retention term of 0.650 V. Their sum is Vsw = 3.97 V, which is also VPP because the off level is grounded.

For the doping route, (18) gives g = 0.241 V⁻¹, and so

κ = 0.731, η = 0.840.

Under assumption A both numbers would be zero. In the model, the minimum swing changes by more than half as much as the threshold itself. The write part of κ is 0.602 and the retention part is 0.129, so the body effect during writing supplies the larger share.

Consider first a retention time ten times longer, with the off level still grounded and the doping raised to meet it. Assumption A predicts that VPP must rise by 86.4 mV. Equation (14) gives 159 mV. Solving (7), (8) and (10) again for the new doping, without expansion, gives 162 mV.

Consider next the original retention time with the off level moved to VNN = −0.2 V, and the doping lowered until the design is tight again. Assumption A predicts that VT0 and VPP both fall by 200 mV and that the swing stays at 3.97 V. To first order, (12) and (13) give instead a fall of 230 mV in VT0 and of 368 mV in VPP. The window shrinks by 168 mV, which is 4.2 percent of the reference swing.

Without expansion, the new design has N = 9.67 × 10¹⁶ cm⁻³, n = 1.155 and Vsw = 3.81 V. Its window is narrower by 167 mV, and the first-order correction agrees with this to within 2 percent. By (13), the swing on the doping route stays within 1 percent of its reference value, to first order, for off-level changes of up to 47 mV.

The table compares the four routes for the same move to VNN = −0.2 V. Each row starts from the reference design and varies one parameter. The last column is the solution of (7), (8) and (10) without expansion.

Route | g (V⁻¹) | κ | η | ΔVsw, first order (mV) | ΔVsw, unexpanded (mV)
Gate work function | 0 | 0 | 0 | 0 | 0
Channel doping | 0.241 | 0.731 | 0.840 | −168 | −167
Oxide thickness | 0.279 | 0.846 | 0.995 | −199 | −199
Body bias | −0.279 | −0.846 | −0.736 | 147 | 183

On the oxide route the thickness falls to 5.50 nm, and the last two columns coincide because g is constant. On the body-bias route Vsub falls to 0.290 V. There (13) and (16) give η = −(VB + UΛ)/(2ψ + UΛ), whose magnitude grows as ψ falls, so the first-order value understates the widening. The widening takes up most of the shift on this route: VPP falls by 17 mV, against the 200 mV predicted under A.

7. The correction without the linear body law

The coefficient κ was obtained with P1, the tangent of (6). To separate the effect of the doping from that of the tangent, use (6) itself in the write condition. Define r = √(1 + VB/ψ). The threshold then rises by γ√ψ (r − 1) = 2ψ(n − 1)(r − 1) between Vs = 0 and Vs = VB. The retention condition is unchanged, and the minimum swing becomes

Vsw* = VB + 2ψ(n − 1)(r − 1) + Vov + nUΛ.   (19)

Since VB = ψ(r² − 1), subtracting (19) from the last line of (10) gives

Vsw − Vsw* = ψ(n − 1)(r − 1)².   (20)

This difference is positive, so a wordline level that meets (1) also meets the square-root write condition. In the reference design the difference is 113 mV. Equation (19) does not contain Φ, so the work-function route still shifts the window rigidly.

For the doping route, differentiate (19) with respect to x and divide by the second line of (17). The coefficient that replaces κ is

κ* = (n − 1)[(r − 1)(ψ − 2U/r) + UΛ(1/2 − U/ψ)]/[U + (n − 1)(ψ + 2U)].   (21)

Both terms in the numerator are positive for ψ > 2U. In the reference design κ* = 0.608, which is 83 percent of κ. The relation between ΔVT0 and ΔVNN in (12) is unchanged, so the move to VNN = −0.2 V shrinks the window by 140 mV to first order. The correction keeps its sign and most of its size when the tangent is replaced by the square-root law.

Under P1 to P4, the bound (3) holds for each design with its own n and S. The further statement that a negative off level shifts the window without changing its width holds along a route with g = 0. When the threshold of the model array is set by uniform channel doping, each millivolt by which the off level is lowered from ground reduces the minimum swing by 0.840 mV and the required VPP by 1.84 mV, to first order.